# Polar gap closing and flattening in ultrathin ZnO(0001) films, part 1

(Sections cited here and not found follow in the second part.)

## Uncompensated polarity and the closing of the gap

A film cut from a polar crystal can remain insulating, with no compensating charge on its faces, if it is thin enough. For $N$ cation–anion bilayers of fixed structure, with linear dielectric response and no external field, its gap is

$$
E_g(N)=E_0-\frac{eP}{\varepsilon_0\varepsilon}\,\big[(N-1)h+z\big] ,\tag{1}
$$

until this expression reaches zero. Here $E_0$ is the bulk gap, $P$ the polarization measured from a flat, nonpolar stack, $\varepsilon$ the relative dielectric constant, $h$ the bilayer period and $z$ the height of the cation plane above the anion plane in one bilayer. In thicker films charge moves between the two faces. This holds the gap near zero if the kinetic energy of the moved carriers is small.

A film that is free to change its structure has another way out. It can flatten, so that $z=0$ and $P=0$. This costs an energy $W$ per bilayer, which grows in proportion to $N$, while the cost of a compensated polar film tends to a constant. If the polarity is strong, flat films therefore win below a finite thickness; a weakly polar insulating film instead keeps part of its buckling. For ZnO(0001) with the rough parameters used below, and with the same buckling imposed on all bilayers, the polar structure first wins at 16 bilayers. Rigid wurtzite ZnO would lose its gap at the second bilayer, so the linear law has no useful range there. It belongs to films of weak polarity, or to films whose polar charge cannot be removed by flattening.

To derive equation (1), take the surface normal upward. Anion planes lie at heights $nh$ and cation planes at $nh+z$, with $n=0,\dots,N-1$ and $0<z<h$. Each plane has cell area $A$ and carries the charge $-Q$ or $+Q$ per cell, so its surface charge is $\mp\sigma$ with $\sigma=Q/A$. The lowest plane is an anion plane and the highest a cation plane. Let a charge $s$ per unit area be moved between them: electrons leave the bottom plane, whose charge becomes $-\sigma+s$, and arrive at the top plane, whose charge becomes $\sigma-s$. The symbol $e$ is positive throughout.

The film is neutral and there is no field outside it. By Gauss's law, the field at any height inside is then the charge per area below that height, divided by $\varepsilon_0$. Within a bilayer the charge below is $-\sigma+s$, because all complete bilayers further down add up to $s$ when the moved charge is counted. Between two bilayers it is $s$. The potential rises by minus the field times the distance, which gives

$$
\Delta V_{\rm in}=\frac{(\sigma-s)z}{\varepsilon_0},\qquad
\Delta V_{\rm between}=-\frac{s(h-z)}{\varepsilon_0}.
$$

There are $N$ spacings of the first kind and $N-1$ of the second. The voltage from the bottom plane to the top plane is

$$
V=\frac{Nz(\sigma-s)-(N-1)(h-z)s}{\varepsilon_0}
=\frac{N\sigma z-Ls}{\varepsilon_0},
$$

where the terms in $s$ have been collected with

$$
L=Nz+(N-1)(h-z)=(N-1)h+z .
$$

This $L$ is the distance between the outer planes.

Not all of $V$ acts to close the gap. Even in the bulk crystal with zero average field, a cation plane lies at a higher potential than the anion plane of its own bilayer, and the bulk gap already contains this difference. Call the bulk fields inside and between bilayers $F_1$ and $F_2$. Zero average field and Gauss's law at a cation plane require

$$
F_1z+F_2(h-z)=0,\qquad F_2-F_1=\frac{\sigma}{\varepsilon_0}.
$$

Substituting $F_2=F_1+\sigma/\varepsilon_0$ into the first equation gives $F_1h=-\sigma(h-z)/\varepsilon_0$. The bulk offset is therefore

$$
V_b=-F_1z=\frac{\sigma z(h-z)}{\varepsilon_0h}
=\frac{P(h-z)}{\varepsilon_0},\qquad
P=\frac{\sigma z}{h}=\frac{Qz}{Ah}.
$$

The quantity $P$ is the dipole of one bilayer divided by its volume. With $\sigma z=Ph$, the voltage that remains beyond the bulk offset is

$$
V-V_b=\frac{NhP-Ls-(h-z)P}{\varepsilon_0}
=\frac{L(P-s)}{\varepsilon_0},\tag{2}
$$

because $Nh-(h-z)=L$. For charged planes without electronic polarizability this is an identity, valid down to a single bilayer.

The reference for $P$ needs a word, since the polarization of a periodic crystal depends on how its charges are grouped into cells. In the flat stack each plane contains both ions and is neutral, and reflection in a plane forbids a polarization along the normal. If the bilayers buckle from this state without losing their gap, $P$ grows continuously from zero and equals the charge per area that the faces carry when the average field inside is zero. In an insulating film without external field, electronic screening leaves a smaller net charge there. A film cut instead through the short spacing $z$ would consist of pairs with the cation below and the anion a distance $h-z$ above. Its polarization would be $-\sigma(h-z)/h=P-\sigma$. For $z<h/2$ this is larger in magnitude, so the termination belongs to the statement of the problem.

Electrons also respond to the field. Let $F$ now be the average field in the film, and let the electrons add a polarization $\varepsilon_0\chi F$ while the ions stay fixed. The displacement equals the free charge below, which is $s$:

$$
\varepsilon_0F+\varepsilon_0\chi F+P=s
\quad\Longrightarrow\quad
F=-\frac{P-s}{\varepsilon_0\varepsilon},\qquad \varepsilon=1+\chi .\tag{3}
$$

Screening thus divides the voltage in equation (2) by $\varepsilon$. For the gain per added bilayer, $h(P-s)/(\varepsilon_0\varepsilon)$, this is the linear response of the film's interior. For the remaining piece of length $z$ it is an assumption, because a macroscopic dielectric constant is being applied within one bilayer.

The valence edge consists mainly of anion states and the conduction edge mainly of cation states. The potential is highest at the top, where the energy of an electron is therefore lowest. The lowest conduction state lies at the top cation plane and the highest valence state at the bottom anion plane. Their separation is the bulk gap reduced by $e$ times the extra voltage:

$$
E_g=E_0-\frac{eL(P-s)}{\varepsilon_0\varepsilon}.\tag{4}
$$

Setting $s=0$ gives equation (1). The loss per bilayer, $ehP/(\varepsilon_0\varepsilon)$, does not depend on $N$, provided the added bilayers have the same structure and the same response. Equation (4) treats the edge states as if they sat on the outer planes at the bulk band energies. Confinement near a face changes the constant in the law, and in very thin films also the slope.

The energy follows from the same fields. For bare planes the energy per area is the integral of $\varepsilon_0F^2/2$ over the spacings:

$$
U=\frac{Nz(\sigma-s)^2+(N-1)(h-z)s^2}{2\varepsilon_0}
=\frac{Nz\sigma^2-2Nz\sigma s+Ls^2}{2\varepsilon_0}.
$$

In the zero-field bulk, $F_1=-\sigma(h-z)/(\varepsilon_0h)$ and $F_2=\sigma z/(\varepsilon_0h)$, so one bilayer has

$$
U_b=\frac{\sigma^2}{2\varepsilon_0h^2}\big[z(h-z)^2+(h-z)z^2\big]
=\frac{\sigma^2z(h-z)}{2\varepsilon_0h}.
$$

In the difference, the terms in $\sigma^2$ combine as $Nz\sigma^2[1-(h-z)/h]=N\sigma^2z^2/h=NhP^2$. Using $z\sigma=hP$ in the mixed term as well,

$$
U-NU_b=\frac{NhP^2-2NhPs+Ls^2}{2\varepsilon_0}.
$$

Now write $Nh=L+(h-z)$ in both places and complete the square:

$$
U-NU_b=\frac{L(P-s)^2+(h-z)P^2}{2\varepsilon_0}-sV_b .\tag{5}
$$

The last term is the gain when the moved electrons pass through the bulk offset. It is already part of the bulk gap $E_0$ and must not be counted again. The term $(h-z)P^2$ does not grow with $N$; it is an edge energy.

Screening divides the remaining field terms by $\varepsilon$. To see the factor for the interior, give the induced polarization $p$ its elastic cost $p^2/(2\varepsilon_0\chi)$ per volume. With $p=\varepsilon_0\chi F$, the field and elastic energies add to $\varepsilon_0(1+\chi)F^2/2$, which by equation (3) is $(P-s)^2/(2\varepsilon_0\varepsilon)$. The same division is assumed for the edge term. Let $w(z)$ be the energy of a bilayer cell in the bulk at zero average field. The energy of the film per surface cell is then

$$
G=Nw(z)+\frac{A}{2\varepsilon_0\varepsilon}\big[L(P-s)^2+(h-z)P^2\big]+\frac{AsE_0}{e}.\tag{6}
$$

Surface energies from broken bonds, and the kinetic energy of the moved electrons, are left out at this point. Moving one more electron per cell raises $As$ by $e$, so the gap should be $(e/A)\,\partial G/\partial s$. Differentiating equation (6) does return equation (4).

The transferred charge follows by minimizing $G$ over $s\ge0$. If the gap is positive at $s=0$, any transfer costs energy and $s$ stays zero. Otherwise $s$ grows until the expression in equation (4) vanishes:

$$
s=P\Big(1-\frac{L_c}{L}\Big)\quad (L>L_c),\qquad
L_c=\frac{\varepsilon_0\varepsilon E_0}{eP}.\tag{7}
$$

The second derivative, $AL/(\varepsilon_0\varepsilon)$, is positive, so this is a minimum. The transfer starts continuously at $L=L_c$ and tends to $P$ in a thick film. With the kinetic energy left out, the voltage between the faces then stays at $E_0/e$, and the average field falls as $1/L$.

Equation (4) can be compared with a film whose electrons are treated explicitly. Give every plane one orbital per cell, at $-2$ eV on anions and $+2$ eV on cations, without dispersion in the plane. The hopping is 1 eV within a bilayer. Between adjacent bilayers it is $0.3\,e^{\pm\beta z}$ eV with $\beta=20$ nm$^{-1}$, the plus sign for the cation–anion pair brought closer by the buckling. There are two electrons per bilayer cell, and the cores carry charges $0$ and $2e$. The electrostatic potential of the charged planes is iterated to self-consistency. With $h=0.26$ nm, $A=0.0915$ nm$^2$ and a deliberately small $z=0.0015$ nm, several bilayers fit before the gap closes.

The prediction uses the bulk alone. Let $u$ be the periodic part of the valence state at phase $k$ per bilayer, and $n_c$ the number of electrons on the cation. The two electrons have their mean position at $h\phi/2\pi+zn_c/2$, where $\phi=\oint i\langle u|\partial_ku\rangle\,dk$ is the Berry phase. The core charge $2e$ sits at $z$, so

$$
\frac{AP}{e}=\frac{(2-n_c)z}{h}-\frac{\phi}{\pi}.
$$

The susceptibility is the second-order response of two electrons, averaged over $k$, with dipole length $r$ and band separation $D$:

$$
\chi=\frac{e^2}{\varepsilon_0Ah}\Big\langle\frac{4|r|^2}{D}\Big\rangle_k,\qquad
|r|=\frac{h\,|\langle c|\partial_kH|v\rangle|}{D}.
$$

Here $c$ and $v$ label the conduction and valence states, and a small contribution of order $z$ to $r$ is dropped. The bulk results are $E_0=3.543$ eV, $AP=0.01191\,e$ and $\varepsilon=1.454$, which predict a gap loss of 0.421 eV per bilayer. Diagonalizing the self-consistent films with $N=5$ to 9 gives gaps of 2.247, 1.827, 1.408, 0.989 and 0.570 eV, a loss of 0.419 eV at each step. The slope thus agrees to about half a per cent of the prediction. The gaps themselves lie about 0.4 eV above equation (1). An upward shift is expected from the confinement of the edge states in the field, which equation (1) leaves out.

The energy agrees as well. Adding the ninth bilayer costs 2.504 meV more than one bulk bilayer cell, against $AhP^2/(2\varepsilon_0\varepsilon)=2.510$ meV. For $N=40$, charge was moved from the highest valence state to the lowest conduction state until a gap of 0.01 eV remained. This took $0.00928\,e$ per cell, while equation (7) gives $0.00934\,e$. Most of this charge is simply $AP$. The uncompensated remainder $A(P-s)$ is the sharper test: it is $0.00263\,e$ against $0.00257\,e$, a difference of about 2.5 per cent.

For a film of fixed structure, the gap falls linearly with thickness until it closes and charge moves between the faces; a model with explicit electrons reproduces the slope and the energy closely, with gaps about 0.4 eV above equation (1). It remains to let the buckling vary and to ask when a film flattens instead of compensating its polarity.

Numerical values quoted here were computed with a short program.
